# Shear strain as a Rashba-form spin splitting in a zincblende well: test program

```python
"""Shear-induced Rashba-form spin splitting in a zincblende (001) well.

Result under test: tensor shear eps = eps_xy gives conduction electrons
    alpha*(sx*ky - sy*kx),  alpha = C3*eps/2,
and it matches the linear Dresselhaus term gamma*<kz^2> of a well at
    |eps*| = 2*gamma*<kz^2>/|C3| = |B/C2|*<kz^2>,
where one in-plane spin component is conserved (cubic terms dropped).

Symbols: P = Kane momentum coupling, B = inversion-asymmetry coupling
(S to X: B*ky*kz), C2 = interband deformation potential (S to Z: C2*eps),
gap, so_split = band gap and spin-orbit splitting, lam = folding length.
Energies in eV and lengths in nm unless a label says otherwise.
The 8-band matrix is diagonalized and reduced numerically to 2x2.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

# ---------- rough inputs for zincblende GaN; C2 is an assumed value ----------
gap, so_split, P = 3.3, 0.017, 0.80
gamma = 3.0e-4            # eV nm^3
C2 = 3.0                  # eV, assumed
d_valence = -3.7          # eV, valence shear deformation potential
width = 15.0              # nm
density_cm2 = 3.0e11
temperature = 4.0         # K
barrier = 0.3             # eV
e14, eps_r = 0.6, 9.5     # C/m^2, relative permittivity
c44, poisson, lattice = 155.0, 0.3, 0.45   # GPa, -, nm

hb2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
kB = const.k / const.e
lam = 2 * P * so_split / (3 * gap * (gap + so_split))
B = gamma / lam
C3 = 2 * lam * C2
kz1 = np.pi / width
kappa = kz1**2
eps_star = 2 * gamma * kappa / C3
alpha = C3 * eps_star / 2
inv_mass = 1 + P**2 / hb2_2m0 / 3 * (2 / gap + 1 / (gap + so_split))
mass = 1 / inv_mass
hb2_2m = hb2_2m0 * inv_mass

# ---------- symmetry: average sigma_a k_b eps_cd over the group Td ----------
average = np.zeros((81, 81))
count = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3))
            for i in range(3):
                R[i, perm[i]] = signs[i]
            axial = np.linalg.det(R) * R
            average += np.kron(np.kron(axial, R), np.kron(R, R))
            count += 1
average /= count
swap = np.eye(9).reshape(3, 3, 9).transpose(1, 0, 2).reshape(9, 9)
symmetric = np.kron(np.eye(9), (np.eye(9) + swap) / 2)
invariants = average @ symmetric
number_invariants = int(round(np.trace(invariants)))
shear_part = invariants.reshape(3, 3, 3, 3, 81)[:, :, 0, 1, :].reshape(9, 81)
u_sym, s_sym, _ = np.linalg.svd(shear_part)
rank_shear = int(np.sum(s_sym > 1e-10))
rashba_form = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]]) / np.sqrt(2)
assert count == 24 and number_invariants == 2 and rank_shear == 1
assert abs(abs(np.sum(u_sym[:, 0].reshape(3, 3) * rashba_form)) - 1) < 1e-10

# ---------- 8-band matrix and its numerical reduction to 2x2 ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 4, 4), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b + 1, c + 1] = -1j
    L[a, c + 1, b + 1] = 1j
spin_orbit = so_split / 3 * sum(np.kron(L[i], pauli[i]) for i in range(3))


def reduced_bulk(k, eps, valence_shear=0.0):
    """2x2 conduction Hamiltonian from the two highest 8-band states."""
    kx, ky, kz = k
    w = np.array([B * ky * kz, B * kz * kx, B * kx * ky + C2 * eps])
    v = 1j * P * np.array(k) + w
    H = np.zeros((4, 4), complex)
    H[0, 0] = hb2_2m0 * np.dot(k, k)
    H[0, 1:], H[1:, 0] = v, v.conj()
    for i in (1, 2, 3):
        H[i, i] = -gap - so_split / 3
    H[1, 2] = H[2, 1] = valence_shear * eps
    energy, states = np.linalg.eigh(np.kron(H, np.eye(2)) + spin_orbit)
    left, _, right = np.linalg.svd(states[:2, 6:])
    W = left @ right
    return W @ np.diag(energy[6:]) @ W.conj().T


def reduced_well(kx, ky, eps, valence_shear=0.0):
    """Lowest hard-wall state: equal weights of kz = +pi/L and -pi/L."""
    return (reduced_bulk((kx, ky, kz1), eps, valence_shear)
            + reduced_bulk((kx, ky, -kz1), eps, valence_shear)) / 2


def spin_field(H):
    return np.array([np.trace(s @ H).real / 2 for s in pauli])


# Folded spin field lam*(k x w) against diagonalization.
for k in ((0.05, 0.03, 0.04), (-0.02, 0.07, 0.03)):
    for eps in (0.005, -0.003):
        w = np.array([B*k[1]*k[2], B*k[2]*k[0], B*k[0]*k[1] + C2*eps])
        formula = lam * np.cross(k, w)
        direct = spin_field(reduced_bulk(k, eps))
        assert np.linalg.norm(direct - formula) < 0.01*np.linalg.norm(formula)

# Band-edge mass against the curvature of the diagonalized band.
k_test = 0.02
curvature = (np.trace(reduced_bulk((k_test, 0, 0), 0)).real / 2
             - np.trace(reduced_bulk((0, 0, 0), 0)).real / 2) / k_test**2
assert abs(curvature / hb2_2m - 1) < 0.01


# Matching shear found by removing one spin-field component.
def unwanted(eps, sign, valence_shear=0.0):
    angle, k = 0.44, 0.01
    b = spin_field(reduced_well(k*np.cos(angle), k*np.sin(angle),
                                eps, valence_shear))
    return (b[0] - sign * b[1]) / k


eps_direct = brentq(unwanted, 0.2*eps_star, 3*eps_star, args=(1,), xtol=1e-12)
eps_negative = brentq(unwanted, -3*eps_star, -0.2*eps_star, args=(-1,),
                      xtol=1e-12)
assert abs(eps_direct / eps_star - 1) < 0.01
assert abs(eps_negative / eps_star + 1) < 0.01


def transverse_ratio(eps):
    """Rms spin field along [1-10] over rms spin field along [110]."""
    angles = np.arange(12) * np.pi / 6 + 0.1
    b = np.array([spin_field(reduced_well(0.01*np.cos(t), 0.01*np.sin(t), eps))
                  for t in angles])
    return np.sqrt(np.sum((b[:, 0]-b[:, 1])**2)
                   / np.sum((b[:, 0]+b[:, 1])**2))


ratio_match = transverse_ratio(eps_star)
ratio_half = transverse_ratio(eps_star / 2)
assert ratio_match < 0.01 and ratio_half > 0.3

# Angular harmonics of the unstrained Dresselhaus field at the Fermi level.
density = density_cm2 * 1e-14
kF = np.sqrt(2 * np.pi * density)
angles = np.arange(24) * 2 * np.pi / 24
bx = np.array([spin_field(reduced_well(kF*np.cos(t), kF*np.sin(t), 0))[0]
               for t in angles])
first = 2 * np.mean(bx * np.cos(angles))
third = 2 * np.mean(bx * np.cos(3 * angles))
assert abs(first / (-gamma * kF * (kappa - kF**2 / 4)) - 1) < 0.03
assert abs(third / (-gamma * kF**3 / 4) - 1) < 0.03

# Helix wavevector: separation of the two branches at one energy.
def branch(q, index):
    return np.linalg.eigvalsh(
        reduced_well(q/np.sqrt(2), -q/np.sqrt(2), eps_star))[index]


q0 = 0.03
target = branch(q0, 0)
q_upper = brentq(lambda q: branch(q, 1) - target, q0 - 0.002, q0, xtol=1e-13)
period = np.pi * 2 * hb2_2m / (2 * alpha)
assert abs((q0 - q_upper) * period / (2 * np.pi) - 1) < 0.03

# Splitting at the match for small k in the two diagonal directions.
k_small = 0.01
levels_split = np.linalg.eigvalsh(
    reduced_well(k_small/np.sqrt(2), -k_small/np.sqrt(2), eps_star))
levels_zero = np.linalg.eigvalsh(
    reduced_well(k_small/np.sqrt(2), k_small/np.sqrt(2), eps_star))
assert abs(np.ptp(levels_split) / (4 * alpha * k_small) - 1) < 0.03
assert np.ptp(levels_zero) < 0.02 * np.ptp(levels_split)

# ---------- effects left out of the simple result ----------
valence_shear = np.sqrt(3) * d_valence
eps_valence = brentq(unwanted, 0.2*eps_star, 3*eps_star,
                     args=(1, valence_shear), xtol=1e-12)


def kinetic(direction):
    kx, ky = 0.05 / np.sqrt(2), direction * 0.05 / np.sqrt(2)
    top = np.trace(reduced_well(kx, ky, eps_star, valence_shear)).real
    bottom = np.trace(reduced_well(0, 0, eps_star, valence_shear)).real
    return (top - bottom) / 2


mass_anisotropy = abs(kinetic(1) / kinetic(-1) - 1)


def ground_kz2(potential, box, size):
    """<kz^2> of the ground state in a hard-walled numerical box."""
    points = 3000
    z = (np.arange(points) + 0.5) * box / points
    n = np.arange(1, size + 1)
    basis = np.sqrt(2 / points) * np.sin(np.outer(z, n) * np.pi / box)
    H = np.diag(hb2_2m * (n * np.pi / box)**2)
    H = H + basis.T @ (potential(z)[:, None] * basis)
    ground = np.linalg.eigh(H)[1][:, 0]
    return np.sum(ground**2 * (n * np.pi / box)**2)


box = width + 20
kappa_finite = ground_kz2(
    lambda z: np.where(abs(z - box/2) > width/2, barrier, 0.0), box, 100)
eps_finite = 2 * gamma * kappa_finite / C3

field = 2 * e14 * eps_star / (const.epsilon_0 * eps_r) * 1e-9   # V/nm


def tilted_ratio(F):
    return ground_kz2(lambda z: F * z, width, 45) / kappa


field_ten = brentq(lambda F: tilted_ratio(F) - 1.1, 0, field, xtol=1e-7)
ratio_unscreened = tilted_ratio(field)
hartree_field = const.e*density_cm2*1e4/(2*const.epsilon_0*eps_r)*1e-9

# Field-induced Rashba coefficient, checked by acting on a test function.
zs, Fs, Es, Ds, ks = sp.symbols("z F E D k", positive=True)
f = sp.Function("f")(zs)
g = (1/(Es - Fs*zs) - 1/(Es + Ds - Fs*zs)) / 3
kz_on = lambda expression: -sp.I * sp.diff(expression, zs)
acted = -sp.I * (ks * g * kz_on(f) - kz_on(g * ks * f))
expected = ks * f * Fs / 3 * (1/Es**2 - 1/(Es + Ds)**2)
assert sp.simplify(acted.subs(zs, 0).doit()
                   - expected.subs(zs, 0)) == 0 or \
    sp.simplify((sp.expand(acted) / (ks * f)).subs(zs, 0)
                - Fs / 3 * (1/Es**2 - 1/(Es + Ds)**2)) == 0
rashba_field = P**2 * field / 3 * (1/gap**2 - 1/(gap + so_split)**2)

burgers = lattice / np.sqrt(2)
prefactor = (burgers * (1 - poisson/4)
             / (8 * np.pi * (1 - poisson) * eps_star * 0.5))
critical = brentq(lambda h: h - prefactor*(np.log(h/burgers) + 1),
                  prefactor, 1e4)
fermi = hb2_2m * kF**2
mobility_min = const.e / (const.hbar * (kF*1e9)**2) * 1e4
cubic_300 = kB * 300 / hb2_2m / (4 * kappa)

# ---------- output ----------
print(f"Td operations; invariants; with eps_xy: "
      f"{count}; {number_invariants}; {rank_shear}")
print(f"Gap: {gap:.2f} eV")
print(f"Spin-orbit splitting: {so_split*1e3:.1f} meV")
print(f"Kane coupling P: {P:.2f} eV nm")
print(f"Dresselhaus gamma: {gamma:.2e} eV nm^3")
print(f"Assumed C2: {C2:.2f} eV")
print(f"Well width: {width:.1f} nm")
print(f"Electron density: {density_cm2:.1e} cm^-2")
print(f"Folding length lambda: {lam:.3e} nm")
print(f"Coupling B: {B:.3f} eV nm^2")
print(f"Strain coefficient C3: {C3:.3e} eV nm")
print(f"Effective mass: {mass:.3f} m0")
print(f"Hard-wall <kz^2>: {kappa:.5f} nm^-2")
print(f"Matching shear, formula: {eps_star*100:.4f} %")
print(f"Matching shear, 8-band, positive: {eps_direct*100:.4f} %")
print(f"Matching shear, 8-band, negative: {eps_negative*100:.4f} %")
print(f"Matched coefficient alpha: {alpha:.3e} eV nm")
print(f"Transverse/longitudinal field at match: {ratio_match:.5f}")
print(f"Same ratio at half the shear: {ratio_half:.4f}")
print(f"Fermi wavevector: {kF:.4f} nm^-1")
print(f"Linear-model splitting 4 alpha kF: {4*alpha*kF*1e6:.2f} ueV")
print(f"Linear-model spin-helix period: {period*1e-3:.1f} um")
print(f"Cubic term kF^2/(4<kz^2>): {kF**2/(4*kappa)*100:.1f} %")
print(f"Shear matched to first harmonic at kF: "
      f"{eps_star*(1-kF**2/(4*kappa))*100:.4f} %")
print(f"Cubic term, thermal k^2 at 300 K: {cubic_300*100:.0f} %")
print(f"Barrier height: {barrier:.2f} eV")
print(f"Matching shear with finite barrier: {eps_finite*100:.4f} %")
print(f"Valence deformation potential d: {d_valence:.2f} eV")
print(f"Shift of match by valence shear: "
      f"{(eps_valence/eps_direct-1)*100:.2f} %")
print(f"In-plane mass anisotropy: {mass_anisotropy*100:.2f} %")
print(f"Temperature: {temperature:.1f} K")
print(f"Fermi energy: {fermi*1e3:.2f} meV")
print(f"Thermal energy: {kB*temperature*1e3:.3f} meV")
print(f"Subband spacing E2-E1: {3*hb2_2m*kappa*1e3:.1f} meV")
print(f"Mobility for kF*l = 1: {mobility_min:.0f} cm2/Vs")
print(f"C44: {c44:.0f} GPa")
print(f"Shear stress at match: {2*c44*eps_star:.2f} GPa")
print(f"Lattice constant; Poisson ratio: {lattice:.2f} nm; {poisson:.2f}")
print(f"Critical thickness, isotropic estimate: {critical:.0f} nm")
print(f"Piezoelectric e14: {e14:.2f} C/m^2")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Unscreened piezoelectric field: {field*10:.3f} MV/cm")
print(f"Unscreened potential drop over well: {field*width:.2f} eV")
print(f"Hard-wall <kz^2> ratio in unscreened field: {ratio_unscreened:.2f}")
print(f"Field-induced Rashba/alpha, unscreened: {rashba_field/alpha:.2f}")
print(f"Field changing hard-wall <kz^2> by 10%: {field_ten*10:.4f} MV/cm")
print(f"Field-induced Rashba/alpha at that field: "
      f"{rashba_field/alpha*field_ten/field:.4f}")
print(f"Electron-sheet field at well edge: {hartree_field*10:.4f} MV/cm")
print("success")
```

It prints:

```
Td operations; invariants; with eps_xy: 24; 2; 1
Gap: 3.30 eV
Spin-orbit splitting: 17.0 meV
Kane coupling P: 0.80 eV nm
Dresselhaus gamma: 3.00e-04 eV nm^3
Assumed C2: 3.00 eV
Well width: 15.0 nm
Electron density: 3.0e+11 cm^-2
Folding length lambda: 8.283e-04 nm
Coupling B: 0.362 eV nm^2
Strain coefficient C3: 4.970e-03 eV nm
Effective mass: 0.164 m0
Hard-wall <kz^2>: 0.04386 nm^-2
Matching shear, formula: 0.5296 %
Matching shear, 8-band, positive: 0.5291 %
Matching shear, 8-band, negative: -0.5300 %
Matched coefficient alpha: 1.316e-05 eV nm
Transverse/longitudinal field at match: 0.00040
Same ratio at half the shear: 0.3331
Fermi wavevector: 0.1373 nm^-1
Linear-model splitting 4 alpha kF: 7.23 ueV
Linear-model spin-helix period: 55.3 um
Cubic term kF^2/(4<kz^2>): 10.7 %
Shear matched to first harmonic at kF: 0.4727 %
Cubic term, thermal k^2 at 300 K: 64 %
Barrier height: 0.30 eV
Matching shear with finite barrier: 0.3787 %
Valence deformation potential d: -3.70 eV
Shift of match by valence shear: -0.00 %
In-plane mass anisotropy: 0.22 %
Temperature: 4.0 K
Fermi energy: 4.37 meV
Thermal energy: 0.345 meV
Subband spacing E2-E1: 30.5 meV
Mobility for kF*l = 1: 806 cm2/Vs
C44: 155 GPa
Shear stress at match: 1.64 GPa
Lattice constant; Poisson ratio: 0.45 nm; 0.30
Critical thickness, isotropic estimate: 36 nm
Piezoelectric e14: 0.60 C/m^2
Relative permittivity: 9.5
Unscreened piezoelectric field: 0.756 MV/cm
Unscreened potential drop over well: 1.13 eV
Hard-wall <kz^2> ratio in unscreened field: 8.42
Field-induced Rashba/alpha, unscreened: 1.15
Field changing hard-wall <kz^2> by 10%: 0.0212 MV/cm
Field-induced Rashba/alpha at that field: 0.0322
Electron-sheet field at well edge: 0.0286 MV/cm
success
```
